Preconditioning truncated Newton minimization in orbital-free density functional theory

What dimensions fix

The second derivative of an energy functional, K = δ²E/δn δn, turns a density change into a potential change, so it has the unit energy × volume. A uniform gas is translation invariant, so K is diagonal in plane waves, with eigenvalue H(q). The available constants are k_e = e²/4πε₀ (energy × length), ħ²/m (energy × length²) and the Fermi wave vector k_F = (3π²n₀)^{1/3}. The Hartree term is quadratic in n and does not contain n₀, which leaves k_e/q² times a number. The kinetic term must be (ħ²/m k_F) times a function of q/k_F, and local exchange is k_e/k_F² times a number. A periodic cell of length L has smallest wave vector q₁ = 2π/L, so the largest eigenvalue grows as k_eL² while the smallest, near q ~ k_F, does not depend on L. The condition number κ = λ_max/λ_min thus grows as L² in long cells, and a preconditioner M(q) that cures this must carry the k_e/q² divergence at small q; to keep κ independent of the grid spacing as well, it must also carry the growth of the kinetic term at large q derived below. The settings this governs in a truncated Newton minimizer are the preconditioner, the variable it acts on, the finite-difference step and the inner tolerance.

The functional and its Hessian

The gas is three-dimensional and spin-unpolarized, with density varying along z; E is per unit area, ⟨f|g⟩ = ∫dz f g, f = Σ f_q e^{iqz}, and an operator B(q) gives ⟨f|B|f⟩ = LΣB(q)|f_q|². With n₊ the ionic charge density and α = 5/6,

E = ∫[C_T n^{5/3} + (ħ²/8m) n′²/n + n^α (w∗n^α) − C_x n^{4/3}] dz + ½⟨n−n₊|V|n−n₊⟩
C_T = (3/10)(ħ²/m)(3π²)^{2/3}, C_x = (3/4)(3/π)^{1/3}k_e, V(q) = 4πk_e/q²

These are the Thomas–Fermi, von Weizsäcker, Wang–Teter, Dirac exchange and electrostatic terms; correlation is omitted. Neutrality allows V(0) = 0. The electron number is fixed, so steps f have zero mean and the gradient is g = v − v̄, with v = δE/δn and v̄ its mean. With φ = √n the second term is (ħ²/2m)φ′², and

v = (5/3)C_T n^{2/3} − (ħ²/2m)φ″/φ + 2αn^{α−1}(w∗n^α) − (4/3)C_x n^{1/3} + V∗(n−n₊)

K follows from E[n+f] = E + ⟨v|f⟩ + ½⟨f|K|f⟩ + …. The second-order part of (n′+f′)²/(n+f) is f′²/n − 2n′f′f/n² + n′²f²/n³ = (f′ − n′f/n)²/n = n[(f/n)′]². In the nonlocal term δ(n^α) = αn^{α−1}f + ½α(α−1)n^{α−2}f². Doubling the second-order terms gives K = V + R,

⟨f|R|f⟩ = (ħ²/4m)∫n[(f/n)′]² + ∫c f² + 2α²⟨n^{α−1}f|w|n^{α−1}f⟩
c = (10/9)C_T n^{−1/3} − (4/9)C_x n^{−2/3} + 2α(α−1)n^{α−2}(w∗n^α)

The Coulomb part V is the same operator at every density. At n = n₀, using n₀ = k_F³/3π²,

(10/9)C_T n₀^{−1/3} = (ħ²/m)k_F²/3n₀ = π²ħ²/(m k_F) ≡ H_TF
−(4/9)C_x n₀^{−2/3} = −(1/3)(3/π)^{1/3}(3π²)^{2/3}k_e/k_F² = −πk_e/k_F² ≡ f_x

and the von Weizsäcker form gives W₀(q) = ħ²q²/4mn₀ = 3η²H_TF, with η = q/2k_F.

The kernel w is fixed by the response of free electrons. A potential δv cos qz mixes into e^{ik·r} the waves k ± q with amplitudes (δv/2)/(ε_k − ε_{k±q}), which changes the orbital density by δv cos qz times the sum of the two inverse denominators. Under k → −k the two terms are equal after summation; with two spins and ε_{k+q} − ε_k = (ħ²/m)q(k_z + q/2), slicing the Fermi sphere into discs of area π(k_F² − k_z²) gives

χ₀ = −[4πm/((2π)³ħ²q)] P∫dk_z (k_F² − k_z²)/(k_z + s), s = q/2

The principal value arises because transitions between occupied states cancel in pairs. Writing k_F² − k_z² = (k_F² − s²) − (k_z − s)(k_z + s), the integral over ±k_F is (k_F² − s²)ln|(k_F+s)/(k_F−s)| + 2sk_F = 4ηk_F²F, so

χ₀ = −F/H_TF, F(η) = ½ + [(1−η²)/4η] ln|(1+η)/(1−η)|

Since δT_s/δn + v is constant, T_s″δn = −δv, and the kinetic Hessian is H_L = −1/χ₀ = H_TF/F. The series of the logarithm gives F ≈ 1 − η²/3 at small η and F ≈ 1/3η² + 1/15η⁴ at large η, where 1/F ≈ 3η² − 3/5. Choosing

w(q) = [H_L − H_TF − W₀]/(2α²n₀^{2α−2})

gives w(0) = 0, so the last term of c vanishes at n₀ and the uniform Hessian is

H(q) = V(q) + H_L(q) + f_x

A kinetic functional not built on χ₀, such as Thomas–Fermi plus von Weizsäcker, has H_TF + W₀ in place of H_L.

When size controls the conditioning

H is large at both ends of the grid, so for the uniform gas

κ = max[H(q₁), H(q_max)]/H_min, V(q₁) = 4πk_e(L/2π)² = k_eL²/π

with q_max = π/h for grid spacing h. The ends are equal near L* = [πH(q_max)/k_e]^{1/2}. Below L* the cutoff sets κ, growing as 1/h²; the L² law holds above L*. A size test on cells shorter than L* does not probe it.

The algorithm

Each outer step minimizes the model ⟨g|x⟩ + ½⟨x|K|x⟩, that is, solves Kx = −g approximately by preconditioned conjugate gradients. From x = 0, r = −g, d = y = M⁻¹r, repeat

τ = ⟨r|y⟩/⟨d|Kd⟩, x ← x + τd, r ← r − τKd
y_new = M⁻¹r, d ← y_new + (⟨r|y_new⟩/⟨r|y⟩_old) d

until ‖r‖ ≤ η_k‖g‖, norms being root mean squares over the grid. M⁻¹ is a division in Fourier space, with M⁻¹(0) = 0 to keep the mean zero. If ⟨d|Kd⟩ ≤ 0 the loop stops and returns x, or d = −M⁻¹g at the first pass. The density becomes n + tx, with t halved from 1 until n > 0 and E[n+tx] ≤ E + 10⁻⁴t⟨g|x⟩, up to the rounding level of E.

The step goes downhill. After j passes x minimizes the model over a subspace that contains all multiples of x, so the derivative along x vanishes: ⟨g|x⟩ = −⟨x|K|x⟩ < 0 when the curvatures met were positive. In the fallback ⟨g|d⟩ = −⟨g|M⁻¹|g⟩ < 0.

The subspace is spanned by powers of M⁻¹K acting on M⁻¹g, so the error after j passes is p(M⁻¹K)e₀, where p is the polynomial of degree j with p(0) = 1 that minimizes the K-norm. Any trial polynomial bounds the error by its largest magnitude on the spectrum. The Chebyshev polynomial mapped onto [λ_min, λ_max] and scaled to p(0) = 1 has maximum 1/T_j(ξ), ξ = (κ+1)/(κ−1). With T_j(ξ) ≥ ½(ξ + √(ξ²−1))^j and ξ + √(ξ²−1) = (κ + 1 + 2√κ)/(κ−1) = (√κ+1)/(√κ−1),

‖e_j‖_K ≤ 2ρ^j‖e₀‖_K, ρ = (√κ−1)/(√κ+1)

The finite-difference step

K is not stored; each product costs one potential:

Kd ≈ [v(n+εd) − v(n)]/ε = Kd + ½ε v″[d,d] + …

Let δ = ε‖d‖/‖n‖. The nonlinear terms of v are built from powers of n, so one more derivative costs a factor 1/n and the relative truncation error is of order δ. The Coulomb potential is linear in n and adds none. Storing n + εd rounds it by a relative amount u, the machine epsilon, which is u/δ relative to the perturbation. The sum δ + u/δ is least at δ = √u, which gives the scale of δ but not its exact optimum: K amplifies the storage error through its large eigenvalues, evaluating v adds rounding of its own, and both weigh more when Kd is small, so the best δ can lie above √u. The setting to fix is δ, with ε rescaled for each d; in double precision √u = 1.5×10⁻⁸ is a workable value. The local relative change εd/n is what enters the truncation error, so the error can be many times δ where n is far below its mean, or when d is concentrated in a small part of the cell.

The inner tolerance

For a full step, g(n+x) = g + Kx + O(‖x‖²) = −r + O(‖x‖²), and x = −K⁻¹(g + r) gives ‖x‖ ≤ (1+η_k)‖g‖/λ_min. Hence

‖g_{k+1}‖ ≤ η_k‖g_k‖ + O(‖g_k‖²)

A fixed η gives linear convergence. The choice η_k = min[½, (‖g_k‖/E_F)^{1/2}] gives order 3/2 near the minimum and spends little on the early steps, where the quadratic remainder would undo a tight solve. A floor η_k ≥ 0.3 tol/‖g_k‖ stops the last solve once the target is met. η_k should stay well above the finite-difference error, since the residual recursion uses the approximate products.

Why M = V + H_L works on the density

Eigenvalues of M⁻¹K lie within the range of ⟨f|K|f⟩/⟨f|M|f⟩. Let a and b be the extreme values of ⟨R⟩/⟨H_L⟩ over zero-mean f. With θ = ⟨V⟩/(⟨V⟩+⟨H_L⟩), which lies in [0,1],

(⟨V⟩+⟨R⟩)/(⟨V⟩+⟨H_L⟩) = θ·1 + (1−θ)⟨R⟩/⟨H_L⟩

a weighted mean, so

spec(M⁻¹K) ⊂ [min(1,a), max(1,b)]

The divergent term has dropped out, because V is identical in K and M. It remains to bound b. Since (f′ − n′f/n)² ≤ 2f′² + 2n′²f²/n², the first term of ⟨R⟩ is at most

(ħ²/2m)‖f′‖²/n_min + (ħ²/2m)max(n′²/n³)‖f‖²

with ‖f‖² = ∫f² here, and its first piece equals (2n₀/n_min)⟨W₀⟩. Two properties of F were established numerically on a fine grid of η up to 20, and agree with the two limits above: γ(1+3η²) ≤ 1/F < 1+3η², with γ = 0.4447 reached at η = 0.891. The upper inequality means w < 0, so the last term of ⟨R⟩ can be dropped. The lower one means ⟨H_TF + W₀⟩ ≤ ⟨H_L⟩/γ. Together,

⟨R⟩ ≤ (2n₀/n_min)⟨W₀⟩ + (C/H_TF)⟨H_TF⟩, C = (ħ²/2m)max(n′²/n³) + max c
b ≤ max(2n₀/n_min, C/H_TF)/γ

Every entry is a local extreme of the density. The convolution in c is no exception: w(q) is a constant plus a remainder falling as 1/q², whose sharpest feature, (η−1)ln|η−1|, gives a tail of order 1/z², so w(z) is absolutely integrable and |w∗n^α| ≤ max n^α ∫|w|dz. If n_min, n_max and max|n′| stay bounded as the cell grows, so does b. In three dimensions, with ∇ for the prime, the planar kernel is 2π∫_z^∞ w₃(r) r dr, so the radial kernel is w₃ = −w′(r)/(2πr); the same feature then gives an oscillating tail of order 1/r³ and ∫|w₃|d³r diverges logarithmically. The rest of the argument carries over, but boundedness of w∗n^α must there be assumed separately.

The lower end is a condition, not a theorem: a > 0 says that the functional without its Coulomb term is convex at this density. For the uniform gas R/H_L = 1 + f_xF/H_TF, smallest as q → 0, where it is 1 + f_x/H_TF. The ratio |f_x|/H_TF = mk_e/(πħ²k_F) grows as the density falls, so a can turn negative in a dilute gas; the enclosure then guarantees nothing, although K may remain positive.

Both parts of M are needed. For the uniform gas, H_L alone gives H/H_L ≈ V(q₁)/H_TF at q₁, still ∝ L², and V alone gives H/V ≈ W₀/V ∝ q⁴ at the cutoff. With both, H/M = 1 + f_x/M(q), which tends to 1 at both ends.

The bound diverges as n_min → 0, and the divergence is real. For a wave packet of large wave vector q localized at z, f′ dominates n′f/n, so ⟨K⟩/⟨M⟩ → (ħ²q²/4mn(z))/(ħ²q²/4mn₀) = n₀/n(z). On a grid fine enough to hold such packets, λ_max ≥ n₀/n_min and λ_min ≤ n₀/n_max, hence κ(M⁻¹K) ≥ n_max/n_min. Surfaces, vacuum and isolated atoms are outside the regime of this preconditioner.

The variable matters

A minimizer may work with φ = √n to keep n positive. A step p gives δn = 2φp + p², and the second-order part of E − μ∫φ² is ½⟨2φp|K|2φp⟩ + ∫(v−μ)p², so the Hessian is

A = 4φKφ + 2(v − μ)

on steps with ∫φp = 0. At the minimum v = μ. With f = 2φp the constraint becomes ∫f = 0, and ⟨p|A|p⟩/⟨p|4φMφ|p⟩ = ⟨f|K|f⟩/⟨f|M|f⟩. The preconditioner 4φMφ, whose inverse is ¼φ⁻¹M⁻¹φ⁻¹, therefore inherits the enclosure. Replacing φ by √n₀ gives the naive form 4n₀M, which does not. Neglect the projection on the constraint, which affects the q₁ components through the small φ_{q₁} and n_{q₁}, and keep in ⟨A⟩ the Coulomb energy of the mode q₁. With f_{q₁} = 2Σφ_{q₁−k}p_k, the quotient is

V(q₁)|Σφ_{q₁−k}p_k|²/(n₀ΣM(k)|p_k|²)

The Cauchy–Schwarz inequality applied to φ_{q₁−k}/√M and √M p_k gives its maximum,

λ_max ≈ V(q₁) Σ_{k≠0} |φ_{q₁−k}|²/(n₀M(k))

up to a contribution of order one from R. The term k = q₁ is close to 1. The terms with k near a lattice vector G have M(k) independent of L and contribute ∝ L²: a step p of wave vector q₁ − G looks cheap to M, yet multiplied by φ_G it moves charge across the whole cell.

The same mismatch acts at the bottom. The inverse quotient is 4n₀⟨p|M|p⟩/⟨f|K|f⟩ with p_{q₁} = ½Σ(1/φ)_{q₁−k}f_k. Keeping V(q₁)|p_{q₁}|² in the numerator and taking K ≈ H(k) diagonal, which is leading order in the modulation, the same inequality gives

1/λ_min ≈ n₀V(q₁) Σ_{k≠0} |(1/φ)_{q₁−k}|²/H(k)

again about 1 plus a term ∝ L². Here p has a long-wave part that M prices highly although φp carries almost no long-wave charge. The product makes κ tend to L⁴ once both sums are dominated by their lattice terms.

Worked example

The model, with round parameters, is a stack of laterally uniform Gaussian ion sheets: n₀ = 100 nm⁻³, spacing 0.25 nm, width 0.05 nm, random shifts within ±0.01 nm, h = 0.03125 nm, start from uniform density, tol = 10⁻⁷ eV. With ħ²/m = 0.07620 eV nm², k_e = 1.43997 eV nm and k_F = 14.3595 nm⁻¹,

H_TF = π² × 0.07620/14.3595 = 0.05237 eV nm³
f_x = −π × 1.43997/14.3595² = −0.02194 eV nm³

H_min = 0.08233 eV nm³ at q = 23.48 nm⁻¹, and H(q_max) = 1.8731 eV nm³ at q_max = 100.53 nm⁻¹, so L* = (π × 1.8731/1.43997)^{1/2} = 2.02 nm. At L = 32 nm, V(q₁) = 1.43997 × 32²/π = 469.36 eV nm³, H(q₁) = 469.36 + 0.052 − 0.022 = 469.39 eV nm³, and κ = 469.39/0.08233 = 5701. The Hessian at the true minimum spans 0.0838 to 469.39 eV nm³, κ = 5603, 1.7% below the uniform value. For the uniform gas the smallest M is 0.08233 + 0.02194 = 0.10427 eV nm³, so M⁻¹H spans 1 − 0.02194/0.10427 = 0.790 to 1 and κ = 1.27.

Condition numbers from dense diagonalization at the minimum, and Hessian-vector products for the whole minimization:

L (nm): 2, 4, 8, 16, 32
κ, no preconditioner: 25.9, 87.6, 350, 1401, 5603
κ, H_L alone: 49.6, 196, 782, 3135, 12538
κ, M on δn: 2.42, 2.42, 2.43, 2.43, 2.43
κ, 4n₀M on φ: 2.51, 6.33, 30.2, 275, 3659
products, none: 44, 54, 74, 111, 186
products, M on δn: 13, 13, 13, 13, 13

From 16 to 32 nm the bare κ and the H_L κ both rise by 4.00. From 2 to 4 nm the bare κ rises by 87.6/25.9 = 3.4, because at 2 nm, just below L*, the top eigenvalue 2.18 eV nm³ exceeds V(q₁) = 1.83 eV nm³.

At 32 nm the spectrum of M⁻¹K is [0.664, 1.611], inside [a, b] = [0.380, 1.671]. The constant a is below its uniform limit 0.581 but changes little, from 0.388 to 0.380, over the series. With n_min = 62.11 nm⁻³ the bound is b ≤ (200/62.11)/0.4447 = 7.24, about four times the value of b; it proves boundedness and is no estimate. The top eigenvalue is close to n₀/n_min = 1.610, in line with the wave-packet argument, though that argument does not promise such agreement on eight points per sheet. Halving h at L = 2 nm raises the bare κ from 25.9 to 117 and the preconditioned one from 2.42 to 2.44. The factor 4.5 exceeds the 4 of the 1/h² law. The uniform formula already gives 4.08, because of the constant terms −(3/5)H_TF and f_x in H(q_max); for the remaining factor of about 1.1, a conjecture is that the finer grid lets the top mode concentrate where n is low. Narrowing the sheets at L = 4 nm through widths 0.08, 0.05 and 0.02 nm gives n_max/n_min = 1.34, 2.13, 3.92 and κ(M⁻¹K) = 1.55, 2.42, 4.59, each above the density ratio.

The bare product count grows by 186/44 = 4.2 while √κ grows by (5603/25.9)^{1/2} = 14.7. The large eigenvalues are isolated, near V(jq₁) = V(q₁)/j², and about L/L* cosine–sine pairs lie above the cutoff value. A trial polynomial with a factor (1 − λ/λ_i) for each of them vanishes there and has magnitude at most 1 on the band below, so in exact arithmetic an inner solve needs at most about 2L/L* passes plus an L-independent number for the band. This is an upper bound for one solve, linear in L with a constant offset. The totals, summed over 6 to 8 outer steps, rise by 10, 20, 37, 75, also roughly linear in L with an offset, which is consistent with the bound but not predicted by it.

For the naive φ form the top eigenvalue at 32 nm is 54.48 against the estimate 53.65, 1.5% higher relative to the estimate. The condition number, however, rises by 13.3 from 16 to 32 nm, faster than L². The bottom eigenvalues are 14.92/274.6 = 0.0543 and 54.48/3658.5 = 0.0149; the bottom falls by 3.65 while the top rises by 54.48/14.92 = 3.65, and 3.65² = 13.3, on the way to the 16 of an L⁴ law. The trend is the one derived above; the size of the estimate for λ_min was not tested. At 32 nm the naive form has lost most of its advantage over no preconditioner, 3659 against 5603 for the bare density Hessian.

At L = 8 nm, with a random vector d, the error of the product relative to the analytic Kd is 8.1×10⁻⁴ at δ = 10⁻³, 8.1×10⁻⁵ at 10⁻⁴, 2.7×10⁻⁸ at 1.5×10⁻⁸ and 6.8×10⁻³ at 10⁻¹³: for this d, linear in δ between 10⁻³ and 10⁻⁴ and dominated by rounding at 10⁻¹³. The preconditioned gradient runs 3.9, 0.99, 0.25, 2.5×10⁻², 1.1×10⁻³, 1.0×10⁻⁵, 2.1×10⁻⁸ eV with 1, 1, 2, 2, 3, 4 inner passes, 13 in all. At ‖g‖ = 1.1×10⁻³ eV and E_F = 7.856 eV, η = (1.1×10⁻³/7.856)^{1/2} = 1.2×10⁻², and η‖g‖ = 1.3×10⁻⁵ eV, against 1.0×10⁻⁵ eV found. In the last step the floor, about 0.3×10⁻⁷/10⁻⁵ = 3×10⁻³, is the active value. With κ = 2.426, ρ = 0.558/2.558 = 0.22, and 2ρ⁴ ≈ 5×10⁻³ bounds the K-norm reduction in four passes, of the order of the residual reduction requested. The minimum has E = 0.1713 eV = 2.745×10⁻²⁰ J per electron, which includes the interaction of the smeared sheets among themselves, and μ = 1.055 eV with V(0) = 0 as the zero of electrostatic potential; both belong to this functional and grid. At L = 2 nm an independent L-BFGS minimization gives the same density within 2×10⁻⁶ nm⁻³. The numerical check below tests χ₀, f_x, v, K, A, the enclosure, the bound on b and the scaling laws of the bare, H_L and M cases.

Choosing the settings

For a bulk, vacuum-free density with n_max/n_min of order a few, and a kinetic functional whose uniform Hessian is H_L, such as the one used here, use M = V + H_L at the mean density, and expect κ somewhat above n_max/n_min, as in the three cases computed. For another kinetic functional, put its own uniform Hessian in place of H_L; for Thomas–Fermi plus one fifth of von Weizsäcker that is H_TF + W₀/5. If the working variable is φ, apply ¼φ⁻¹M⁻¹φ⁻¹; an inner count that climbs with cell length under a Fourier-diagonal preconditioner that contains V points to the naive form. The Chebyshev bound gives a scale for the number of inner passes, j ≈ ln(2/η)/ln(1/ρ), which for ρ = 0.22 and η = 3×10⁻³ is 6.5/1.5, about 4 to 5. It bounds the K-norm error, while the loop tests the residual; since ‖r‖ ≤ √λ_max‖e‖_K and ‖g‖ ≥ √λ_min‖e₀‖_K for the eigenvalues of K, the two reductions can differ by up to √κ(K), so a cap should be set with margin above j; without preconditioning the cap must grow with L/L*. An exit on negative curvature means that K itself is indefinite at the current density, or that the product is inaccurate, and no positive M changes the sign of a curvature.

What the check program prints

The listing of the program is left out; the values it computed are these.

```
hbar^2/m = 0.076200 eV nm^2, ke = 1.439965 eV nm
n0 = 100.0 nm^-3, d = 0.25 nm, s = 0.05 nm, max shift = 0.01 nm, h = 0.03125 nm
kF = 14.3595 nm^-1, EF = 7.8560 eV = 1.2587e-18 J, qmax = 100.53 nm^-1
HTF = 0.05237, fx = -0.02194, 1+fx/HTF = 0.5811 (H in eV nm^3)
Hmin = 0.08233 eV nm^3 at q = 23.48 nm^-1, H(qmax) = 1.8731 eV nm^3
ke/pi = 0.45835 eV nm, crossover L* = 2.022 nm
gamma = 0.4447 at eta = 0.891
uniform gas cond(M^-1 H) limit = 1.2665
max |n_TN - n_LBFGS| at L=2 nm = 1.9e-06 nm^-3; stop tolerance = 1e-07 eV
L=2 nm N=64: V(q1)=1.83, K spectrum [0.0843, 2.18] eV nm^3; n in [62.27, 132.62] nm^-3
  cond: uniform formula 22.5, K 25.9, HL only 49.6, M on n 2.419, naive M on phi 2.51
  M^-1 K in [0.664, 1.607], a=0.388, b=1.661, b bound=7.22; naive top 1.42, estimate 1.16
  Hv products (outer steps): none 44 (7), M 13 (6)
L=4 nm N=128: V(q1)=7.33, K spectrum [0.0841, 7.37] eV nm^3; n in [62.28, 132.74] nm^-3
  cond: uniform formula 89.4, K 87.6, HL only 196.2, M on n 2.417, naive M on phi 6.33
  M^-1 K in [0.665, 1.606], a=0.383, b=1.663, b bound=7.22; naive top 2.26, estimate 1.80
  Hv products (outer steps): none 54 (6), M 13 (6)
L=8 nm N=256: V(q1)=29.33, K spectrum [0.0838, 29.37] eV nm^3; n in [62.10, 133.12] nm^-3
  cond: uniform formula 356.7, K 350.3, HL only 782.4, M on n 2.426, naive M on phi 30.23
  M^-1 K in [0.664, 1.611], a=0.381, b=1.670, b bound=7.24; naive top 4.95, estimate 4.27
  Hv products (outer steps): none 74 (7), M 13 (6)
  FD rel. error (delta): 8.1e-04 (1.0e-03), 8.1e-05 (1.0e-04), 2.7e-08 (1.5e-08), 6.8e-03 (1.0e-13)
  rms g (eV): 3.9e+00 9.9e-01 2.5e-01 2.5e-02 1.1e-03 1.0e-05 2.1e-08
  forcing: 5.0e-01 3.6e-01 1.8e-01 5.6e-02 1.2e-02 2.9e-03; inner: 1 1 2 2 3 4
  E per electron = 0.171316 eV = 2.74478e-20 J, mu = 1.054611 eV
L=16 nm N=512: V(q1)=117.34, K spectrum [0.0838, 117.37] eV nm^3; n in [62.11, 133.10] nm^-3
  cond: uniform formula 1425.6, K 1401.1, HL only 3135.1, M on n 2.427, naive M on phi 274.60
  M^-1 K in [0.664, 1.611], a=0.380, b=1.671, b bound=7.24; naive top 14.92, estimate 14.16
  Hv products (outer steps): none 111 (7), M 13 (6)
L=32 nm N=1024: V(q1)=469.36, K spectrum [0.0838, 469.39] eV nm^3; n in [62.11, 133.10] nm^-3
  cond: uniform formula 5701.4, K 5603.3, HL only 12538.2, M on n 2.427, naive M on phi 3658.51
  M^-1 K in [0.664, 1.611], a=0.380, b=1.671, b bound=7.24; naive top 54.48, estimate 53.65
  Hv products (outer steps): none 186 (8), M 13 (6)
cond ratio L=32/16: K 4.00, naive 13.32, M 1.000
L=2 nm, grid halved: cond K 117.0, cond M^-1 K 2.436
L=4 nm, s=0.08 nm: nmax/nmin = 1.337, cond M^-1 K = 1.549
L=4 nm, s=0.05 nm: nmax/nmin = 2.131, cond M^-1 K = 2.417
L=4 nm, s=0.02 nm: nmax/nmin = 3.921, cond M^-1 K = 4.589
all good
```
